# Exciton splitting and rotatory strengths of two twisted transition dipoles

## Question

I am stuck on an exercise about two identical chromophores. Each has one excited state at $E_0=4.00$ eV and an electric transition dipole of length $\mu=8.00$ D. They are $R=10.0$ Å apart, both dipoles are perpendicular to the line joining them, and one is twisted by $\theta=60^\circ$ relative to the other. I have to find the splitting of the excited states and the rotatory strength of each.

I think the splitting comes from a $2\times2$ matrix. The rotatory strength needs a magnetic transition dipole, though, and neither chromophore has one of its own. If I create one by writing $\vec r\times\vec p$ about some origin, it changes when I move the origin. How can a definite answer come out, and what fixes its sign?

## Answer

The magnetic moment does depend on the origin, but its scalar product with the electric transition dipole does not. That product is what you need.

### The coupling

Let the chromophores sit at $\vec r_1$ and $\vec r_2$, with $\vec R=\vec r_2-\vec r_1$ and $\vec n=\vec R/R$. Each has a ground state $|g\rangle$ and an excited state $|e\rangle$, with real transition dipoles $\vec\mu_1$ and $\vec\mu_2$. I assume no static dipoles and no electron exchange between the chromophores.

The coupling $V=\langle eg|H|ge\rangle$ moves the excitation from one chromophore to the other. It is the Coulomb energy of two transition charge densities:

$$V=\frac{1}{4\pi\varepsilon_0}\int\!\!\int\frac{\rho_1(\vec a)\,\rho_2(\vec b)}{|\vec R+\vec b-\vec a|}\,d^3a\,d^3b ,$$

where $\vec a$ and $\vec b$ are measured from the two centres. For chromophores small compared with $R$, put $\vec d=\vec b-\vec a$ and expand:

$$\frac1{|\vec R+\vec d|}\approx\frac1R-\frac{\vec n\cdot\vec d}{R^2}+\frac{3(\vec n\cdot\vec d)^2-d^2}{2R^3}.$$

Each transition density has zero total charge, because $|g\rangle$ and $|e\rangle$ are orthogonal. Terms containing only $\vec a$ or only $\vec b$ therefore integrate to zero. The mixed part of $(\vec n\cdot\vec d)^2$ is $-2(\vec n\cdot\vec a)(\vec n\cdot\vec b)$, and that of $d^2$ is $-2\vec a\cdot\vec b$. Since $\int\rho_1\vec a\,d^3a=\vec\mu_1$, and likewise for the second chromophore,

$$V=\frac{\vec\mu_1\cdot\vec\mu_2-3(\vec\mu_1\cdot\vec n)(\vec\mu_2\cdot\vec n)}{4\pi\varepsilon_0R^3}.$$

In your geometry both projections on $\vec n$ vanish, so

$$V=\frac{\mu^2\cos\theta}{4\pi\varepsilon_0R^3}.$$

### The splitting

In the basis $|eg\rangle,|ge\rangle$ the Hamiltonian is

$$\begin{pmatrix}E_0&V\\V&E_0\end{pmatrix}.$$

Acting on $(1,\pm1)$ it gives $(E_0\pm V,\;V\pm E_0)=(E_0\pm V)(1,\pm1)$. The exciton states and energies are thus

$$|\pm\rangle=\frac{|eg\rangle\pm|ge\rangle}{\sqrt2},\qquad E_\pm=E_0\pm V,$$

and the splitting is $2|V|$. The labels refer to the relative sign in the state: $|+\rangle$ is the upper state only when $V>0$.

For your numbers, using $1\ \mathrm{D^2/Å^3}=0.62415$ eV after division by $4\pi\varepsilon_0$,

$$V=0.62415\times\frac{8^2\times0.5}{10^3}\ \mathrm{eV}=0.0200\ \mathrm{eV}.$$

The levels lie at 3.980 and 4.020 eV. Their splitting is 0.040 eV, or 322 cm⁻¹.

### The electric and magnetic transition dipoles

I take $|0\rangle=|gg\rangle$ as the ground state, which requires $|V|\ll E_0$. The electric transition dipoles add with the signs in the exciton states:

$$\langle0|\vec\mu|\pm\rangle=\frac{\vec\mu_1\pm\vec\mu_2}{\sqrt2}.$$

Squaring gives the dipole strengths

$$D_\pm=\mu^2\pm\vec\mu_1\cdot\vec\mu_2=\mu^2(1\pm\cos\theta).$$

The magnetic moment of moving charges is $\vec m=\tfrac12\sum_iq_i\vec r_i\times\vec v_i$. For a charge on chromophore $j$, write $\vec r_i=\vec r_j+\vec s_i$. Its contribution splits into a part with $\vec s_i\times\vec v_i$, the chromophore's own magnetic moment, and a part with $\vec r_j\times\vec v_i$. By assumption the first has no transition element. In the second, $\sum_iq_i\vec v_i=d\vec\mu_j/dt$, which leaves

$$\vec m_j=\tfrac12\,\vec r_j\times\frac{d\vec\mu_j}{dt}.$$

An oscillating electric dipole away from the origin is a current with a lever arm.

The time derivative follows from $d\vec\mu_j/dt=(i/\hbar)[H,\vec\mu_j]$. The Coulomb coupling depends only on charge positions, so it commutes with $\vec\mu_j$, and only the Hamiltonian of the chromophore itself contributes:

$$\langle e|\frac{d\vec\mu_j}{dt}|g\rangle=\frac{i}{\hbar}(E_e-E_g)\,\vec\mu_j=i\omega_0\vec\mu_j,\qquad \omega_0=\frac{E_0}{\hbar}.$$

Therefore

$$\langle\pm|\vec m|0\rangle=\frac{i\omega_0}{2}\,\frac{\vec r_1\times\vec\mu_1\pm\vec r_2\times\vec\mu_2}{\sqrt2}.$$

### The rotatory strengths

The rotatory strength is defined as $\mathcal R_\pm=\mathrm{Im}\,\langle0|\vec\mu|\pm\rangle\cdot\langle\pm|\vec m|0\rangle$. Inserting the two results, and using $(\pm1)^2=1$ in the second term,

$$\mathcal R_\pm=\frac{\omega_0}{4}\Big[\vec\mu_1\cdot(\vec r_1\times\vec\mu_1)+\vec\mu_2\cdot(\vec r_2\times\vec\mu_2)\pm\big\{\vec\mu_1\cdot(\vec r_2\times\vec\mu_2)+\vec\mu_2\cdot(\vec r_1\times\vec\mu_1)\big\}\Big].$$

The first two terms vanish, since $\vec r_j\times\vec\mu_j$ is perpendicular to $\vec\mu_j$. This is why one chromophore alone shows no effect. A triple product is unchanged by cyclic permutation, so the cross terms are

$$\vec\mu_1\cdot(\vec r_2\times\vec\mu_2)=\vec r_2\cdot(\vec\mu_2\times\vec\mu_1)=-\vec r_2\cdot(\vec\mu_1\times\vec\mu_2),$$

$$\vec\mu_2\cdot(\vec r_1\times\vec\mu_1)=\vec r_1\cdot(\vec\mu_1\times\vec\mu_2).$$

Their sum is $-\vec R\cdot(\vec\mu_1\times\vec\mu_2)$, and hence

$$\boxed{\mathcal R_\pm=\mp\frac{\omega_0}{4}\,\vec R\cdot(\vec\mu_1\times\vec\mu_2)}$$

The two strengths are equal and opposite. Only the separation $\vec R$ has survived, which settles your worry about the origin. Moving the origin adds some constant vector $\vec c$ to both positions and changes the magnetic element by $(i\omega_0/2)\,\vec c\times(\vec\mu_1\pm\vec\mu_2)/\sqrt2$. That change is perpendicular to the electric element and drops out of the product.

Count $\theta$ as positive when $\vec\mu_1$ turns into $\vec\mu_2$ counterclockwise for a viewer towards whom $\vec R$ points. Then $\vec R\cdot(\vec\mu_1\times\vec\mu_2)=R\mu^2\sin\theta$. For your pair this is $10\times64\times0.8660=554.3\ \mathrm{D^2\,Å}$.

With $\omega_0=6.077\times10^{15}$ rad/s, the combination $\omega_0(1\ \mathrm D)(1\ \mathrm{Å})/\mu_B$ equals 0.21858, where $\mu_B$ is the Bohr magneton. So

$$\mathcal R_\pm=\mp\frac{0.21858}{4}\times554.3\ \mathrm{D}\,\mu_B=\mp30.3\ \mathrm{D}\,\mu_B .$$

With $1\ \mathrm{D}\,\mu_B=92.74\times10^{-40}$ esu cm erg/G, the size in cgs units is about $2809\times10^{-40}$ esu cm erg/G. Since $V>0$ here, the lower band is positive and the upper one negative.

### What the sign means in an absorption measurement

Absorption of circular light gives the same result without any magnetic moment, through the phase of the wave at the two positions. Let light travel along $z$ with polarization $\vec e=(\hat x+i\sigma\hat y)/\sqrt2$ and time factor $e^{-i\omega t}$. For $\sigma=+1$ the real field is proportional to $(\cos\omega t,\sin\omega t)$. It turns counterclockwise for an observer facing the source, which is left circular light. For $\sigma=-1$ the light is right circular.

The excitation amplitude is proportional to $(\vec\mu_1\cdot\vec e\,e^{ikz_1}\pm\vec\mu_2\cdot\vec e\,e^{ikz_2})/\sqrt2$, with $k=\omega_0/c$. The absorbed photon really has energy $E_0\pm V$, so this $k$ is accurate to a relative $|V|/E_0$. The square of the amplitude is

$$\tfrac12|\vec\mu_1\cdot\vec e|^2+\tfrac12|\vec\mu_2\cdot\vec e|^2\pm\mathrm{Re}\big[(\vec\mu_1\cdot\vec e)(\vec\mu_2\cdot\vec e^{\,*})e^{-ikR_z}\big].$$

Multiplying out the polarization factors gives

$$(\vec\mu_1\cdot\vec e)(\vec\mu_2\cdot\vec e^{\,*})=\tfrac12\big[\mu_{1x}\mu_{2x}+\mu_{1y}\mu_{2y}-i\sigma(\vec\mu_1\times\vec\mu_2)_z\big].$$

For $kR\ll1$, replace $e^{-ikR_z}$ by $1-ikR_z$. The real part of the product is then

$$\tfrac12\big[\mu_{1x}\mu_{2x}+\mu_{1y}\mu_{2y}-\sigma kR_z(\vec\mu_1\times\vec\mu_2)_z\big].$$

Averaging over molecular orientations turns a product $A_zB_z$ into $\vec A\cdot\vec B/3$, and likewise for $x$ and $y$. The absorption becomes

$$A_\sigma=\frac{D_\pm}{3}\mp\frac{\sigma k}{6}\,\vec R\cdot(\vec\mu_1\times\vec\mu_2).$$

The difference between left and right, divided by their mean, is the dissymmetry factor

$$g_\pm=\frac{2(A_L-A_R)}{A_L+A_R}=\mp\frac{k\,\vec R\cdot(\vec\mu_1\times\vec\mu_2)}{D_\pm}=\frac{4\mathcal R_\pm}{cD_\pm}.$$

A positive rotatory strength therefore means stronger absorption of left circular light.

For your pair $D_+=64\times1.5=96\ \mathrm{D^2}$ and $D_-=64\times0.5=32\ \mathrm{D^2}$. With $kR=0.0203$ the formula gives $g_+=-0.0117$ and $g_-=0.0351$. The last digit is uncertain, because $k=\omega_0/c$ holds only to a relative $|V|/E_0\approx0.005$. The weaker band has the larger dissymmetry, because the same size of rotatory strength is divided by a smaller dipole strength. A numerical orientation average that keeps the full phases, with the same $k=\omega_0/c$, gives the same values to these digits.

### Handedness and special angles

| $\theta$ | $V$ (eV) | $\mathcal R_+$ (D $\mu_B$) |
|---:|---:|---:|
| −60° | 0.0200 | 30.3 |
| 0° | 0.0399 | 0 |
| 45° | 0.0282 | −24.7 |
| 60° | 0.0200 | −30.3 |
| 90° | 0 | −35.0 |
| 120° | −0.0200 | −30.3 |

Changing $60^\circ$ to $-60^\circ$ gives the mirror image: the energies stay and both strengths change sign. At $0^\circ$ the dipoles and $\vec R$ lie in one plane, so the triple product vanishes.

At $120^\circ$ the coupling is negative, so $|+\rangle$ is the lower state and the lower band is negative, as at $-60^\circ$. It has to be, because the overall sign of a transition dipole is arbitrary. Replacing $\vec\mu_2$ by $-\vec\mu_2$ turns $120^\circ$ into $-60^\circ$ and exchanges the labels $\pm$, but leaves each physical band as it was.

At $90^\circ$ the formula gives the largest strengths, yet no signal appears in this model. The two levels coincide, and their opposite contributions cancel.

### What remains when the bands overlap

Real bands have a width, so at other angles the two contributions still cancel in part. Give both bands the Gaussian shape $G(x)=e^{-x^2/2\sigma_b^2}$, where $x$ is the photon energy minus $E_0$, and leave out the slowly varying photon-energy factor in the absorption. For $|V|\ll\sigma_b$ the summed signal is

$$\mathcal R_+\,[G(x-V)-G(x+V)]\approx-2V\mathcal R_+G'(x)=\frac{2V\mathcal R_+}{\sigma_b^2}\,x\,e^{-x^2/2\sigma_b^2}.$$

The function $x\,e^{-x^2/2\sigma_b^2}$ has its extrema at $x=\pm\sigma_b$. Relative to one isolated band, the surviving peak is therefore $2|V|/(\sigma_b\sqrt e)$. With $\sigma_b=0.10$ eV this is 0.242, while summing the two Gaussians directly gives 0.239. About three quarters of the peak height is lost.

The signal is proportional to $V\mathcal R_+$, hence to $\cos\theta\sin\theta=\tfrac12\sin2\theta$, which for twists between $0^\circ$ and $90^\circ$ is largest at $45^\circ$. At $\sigma_b=0.10$ eV the computed optimum is $46^\circ$, on a grid of half a degree. The next term of the expansion multiplies the peak by $1-V^2/(3\sigma_b^2)$. This favours a slightly smaller coupling and so a slightly larger angle. For bands ten times broader the optimum returns to $45^\circ$.

### How far the result can be trusted

Taking $|gg\rangle$ as the ground state ignores its coupling $V$ to $|ee\rangle$. Within the two-level model this can be repaired. The ground state becomes $\cos\alpha\,|gg\rangle-\sin\alpha\,|ee\rangle$ with $\tan2\alpha=V/E_0$, and its energy is $E_0-\sqrt{E_0^2+V^2}$. The states $|\pm\rangle$ are untouched, so the transition energies are $\sqrt{E_0^2+V^2}\pm V$ and the splitting is still $2|V|$.

The electric elements gain a factor $\cos\alpha\mp\sin\alpha$. The elements of $d\vec\mu_j/dt$ gain $\cos\alpha\pm\sin\alpha$, because their sign is opposite for upward and downward transitions. The product of the factors is $\cos2\alpha=1/\sqrt{1+V^2/E_0^2}$, the same for both states. The strengths stay equal and opposite, and for your numbers they shrink by a relative $1.2\times10^{-5}$. The numerical check confirms this by diagonalizing the four-state model with different origins. The dipole strengths are more sensitive. They gain the factor $(\cos\alpha\mp\sin\alpha)^2=1\mp\sin2\alpha\approx1\mp V/E_0$, a relative change of about $0.005$ here. The factors $g_\pm=4\mathcal R_\pm/(cD_\pm)$ change by the same relative amount in the opposite direction.

The result also rests on other assumptions, among them these:

- If the chromophores are not small compared with $R$, the point-dipole $V$ must be replaced by the double integral over transition densities. A transition dipole of 8 D usually belongs to a chromophore several ångström long, so at $R=10$ Å the value 0.0200 eV is only an estimate.
- If their excitation energies differ, the exciton states are no longer equal mixtures.
- If they have further excited states, the coupling mixes these into $|\pm\rangle$, and the two strengths need not cancel.
- If they have magnetic transition dipoles of their own, further terms enter $\mathcal R_\pm$, and the two strengths need not cancel.

## Calculated quantities

```
Excitation energy E0: 4.00 eV
Transition dipole mu: 8.00 D
Separation R: 10.00 angstrom
Twist angle: 60.0 degrees
Angular frequency omega0: 6.0771e+15 rad/s
Conversion of 1 D^2/angstrom^3: 0.62415 eV
Coupling V: 0.01997 eV
Lower exciton energy: 3.98003 eV
Upper exciton energy: 4.01997 eV
Splitting 2|V|: 0.03995 eV
Splitting 2|V|: 322.2 cm^-1
Triple product R.(mu1 x mu2): 554.26 D^2 angstrom
Factor omega0*(1 D)*(1 angstrom)/muB: 0.21858 (no unit)
Rotatory strength, plus (upper): -30.287 D muB
Rotatory strength, minus (lower): 30.287 D muB
Conversion of 1 D muB: 92.740 x 1e-40 cgs
Size of either strength: 2808.8 x 1e-40 cgs
Dipole strength, plus: 96.00 D^2
Dissymmetry g, plus, formula: -0.011703 (no unit)
Dissymmetry g, plus, averaged light: -0.011703 (no unit)
Dipole strength, minus: 32.00 D^2
Dissymmetry g, minus, formula: 0.035110 (no unit)
Dissymmetry g, minus, averaged light: 0.035106 (no unit)
Phase k*R between chromophores: 0.02027 rad
Four-state splitting: 0.03995 eV
Four-state centre shift: 4.99e-05 eV
Four-state lower strength: 30.287 D muB
Four-state relative change of strength: -1.25e-05 (no unit)
Twist -60 degrees: V = 0.01997 eV, plus-state strength = 30.287 D muB
Twist 0 degrees: V = 0.03995 eV, plus-state strength = 0.000 D muB
Twist 30 degrees: V = 0.03459 eV, plus-state strength = -17.486 D muB
Twist 45 degrees: V = 0.02825 eV, plus-state strength = -24.729 D muB
Twist 90 degrees: V = 0.00000 eV, plus-state strength = -34.972 D muB
Twist 120 degrees: V = -0.01997 eV, plus-state strength = -30.287 D muB
Gaussian standard deviation: 0.10 eV
Surviving peak fraction, summed bands: 0.2391 (no unit)
Surviving peak fraction, formula: 0.2423 (no unit)
Twist of largest signal at this width: 46.0 degrees
Twist of largest signal, ten times broader bands: 45.0 degrees
Coulomb integral / point dipole - 1, box 0.4 bohr: -3.10e-05 (no unit)
Coulomb integral / point dipole - 1, box 0.2 bohr: -7.73e-06 (no unit)
```
